# Estimating a polar single-bond energy with Pauling's electronegativity rule

## Problem

Two elements A and B form the single bonds A–A, B–B and A–B. The homonuclear bond energies are $D_{AA}=200$ kJ/mol and $D_{BB}=150$ kJ/mol. The electronegativities differ by $\Delta\chi=1.5$ on the Pauling scale.

(a) Estimate the energy $D_{AB}$ of the heteronuclear bond.

(b) Decide how many digits of the estimate carry meaning.

A bond energy here is the energy needed to break one mole of bonds into neutral fragments, so it is counted as positive. The electronegativity difference has no unit.

## Hints

1. Ask first what the A–B bond energy would be if A and B shared the electrons as evenly as two like atoms do. The two homonuclear energies suggest a value.
2. A polar bond is often stronger than this reference. Give the excess a name and connect it with the heat of a reaction that exchanges bonds.
3. Electronegativity assigns one number to each element. Differences must then add: from A to C is the same as from A to B and on from B to C. Find out which function of the excess adds in this way.
4. The Pauling scale is fixed by an energy of 1 eV per bond. Convert it to kJ/mol before adding anything.
5. For part (b), change each input by a plausible error and follow the change through the formula.

## Solution

### The covalent reference

Pauling's rule takes the arithmetic mean as the energy of an evenly shared A–B bond:

$$
D_{\text{cov}}=\frac{D_{AA}+D_{BB}}{2}.
$$

This is an assumption, not a consequence of quantum mechanics. It treats each atom as bringing half of its own homonuclear bond energy into the new bond. The excess over the reference is

$$
X_{AB}=D_{AB}-\frac{D_{AA}+D_{BB}}{2}.
$$

The excess has a direct energetic meaning. In the exchange A–A + B–B → 2 A–B, one bond of each homonuclear kind is broken and two A–B bonds are formed. The energy released is therefore

$$
2D_{AB}-D_{AA}-D_{BB}=2X_{AB}.
$$

A positive excess means that the exchange releases energy.

### Why the difference enters as a square

Suppose that the excess follows a power law, $X=k\,|\Delta\chi|^p$. Then $X^{1/p}$ is proportional to $|\Delta\chi|$. For three elements in order of electronegativity, $X^{1/p}$ must add along the chain. The exponent is thus a question for real bonds.

The elements H, Cl and F form such a chain. Their bond energies can be computed from the electronic Schrödinger equation. The values below come from coupled-cluster theory with single, double and perturbative triple excitations, CCSD(T), with frozen core electrons and the small cc-pVDZ basis. Each bond length was taken from the minimum of a parabola through three energies of second-order perturbation theory (MP2). Each $D$ is the energy of the separate atoms minus that of the molecule, without zero-point vibration. Such a small basis leaves a sizeable error, so these are model values and not measured ones.

- Homonuclear bonds: H–H 433.5, F–F 112.8, Cl–Cl 174.7 kJ/mol.
- Heteronuclear bonds: H–F 528.5, H–Cl 410.8, Cl–F 180.6 kJ/mol.

For H–F the excess is

$$
X_{HF}=528.5-\frac{433.5+112.8}{2}=255.3\ \text{kJ/mol}.
$$

In the same way $X_{HCl}=106.7$ kJ/mol and $X_{ClF}=36.8$ kJ/mol.

A law linear in $\Delta\chi$ ($p=1$) requires the last two to add up to the first. Their sum is 143.5 kJ/mol, which is 44 % below 255.3 kJ/mol. A square law ($p=2$) requires the square roots to add. Measured in units of the square root of 1 eV per bond, the roots are 1.052 for H–Cl and 0.618 for Cl–F. Their sum is 1.670, while H–F gives 1.627 directly. The mismatch is 2.6 %.

The reason for the large gap in the linear case is the cross term in

$$
(a+b)^2=a^2+b^2+2ab.
$$

Adding the excesses themselves keeps $a^2+b^2$ and loses $2ab$. Three molecules do not prove a general law, but they clearly favour the square over the linear form. With the square adopted, the remaining constant $k$ sets the unit of electronegativity. The Pauling scale chooses $k=1$ eV per bond, so

$$
D_{AB}\approx\frac{D_{AA}+D_{BB}}{2}+(1\ \text{eV per bond})\,(\Delta\chi)^2 .
$$

The sign of $\Delta\chi$ drops out, as it should, because the bond A–B is the same as the bond B–A.

### The unit

One electronvolt is the elementary charge $e$ times one volt. For one mole of bonds it is multiplied by the Avogadro constant $N_A$:

$$
1\ \text{eV per bond}\;\widehat{=}\;e N_A\times 1\ \text{V}=96.485\ \text{kJ/mol}.
$$

Below, $K$ stands for this molar energy.

### The numbers

The covalent reference is

$$
D_{\text{cov}}=\frac{200+150}{2}=175.0\ \text{kJ/mol}.
$$

The electronegativity term is

$$
K(\Delta\chi)^2=96.485\times1.5^2=96.485\times2.25=217.1\ \text{kJ/mol}.
$$

Their sum answers part (a):

$$
D_{AB}\approx175.0+217.1=392.1\ \text{kJ/mol},
$$

or 4.06 eV per bond. The exchange A–A + B–B → 2 A–B would release $2\times217.1=434.2$ kJ/mol.

More than half of the estimate comes from the electronegativity term. For $\Delta\chi\to0$ that term vanishes and the mean of 175 kJ/mol remains. If $\Delta\chi$ is doubled, the term becomes four times as large. The formula contains nothing that would limit this growth, so it should not be extended to differences far beyond those for which it has been tried.

### How many digits count

Let $\Delta\chi$ be wrong by $\delta$, with the homonuclear energies held fixed. The estimate changes by

$$
K\left[(\Delta\chi+\delta)^2-(\Delta\chi)^2\right]
=K\left(2\,\Delta\chi\,\delta+\delta^2\right).
$$

For $\delta=+0.1$ the bracket is $0.30+0.01=0.31$, and the change is $+29.9$ kJ/mol. For $\delta=-0.1$ it is $-0.30+0.01=-0.29$, and the change is $-28.0$ kJ/mol. One unit in the first decimal of $\Delta\chi$ therefore moves the result by about 30 kJ/mol.

The homonuclear energies enter with weight one half each. If both are too low by 10 kJ/mol, the estimate is too low by 10 kJ/mol. If their errors are equal and opposite, they cancel.

With $K$ kept fixed, the choice of mean matters little here. The arithmetic mean exceeds the geometric mean by

$$
\frac{D_{AA}+D_{BB}}{2}-\sqrt{D_{AA}D_{BB}}
=\frac{\left(\sqrt{D_{AA}}-\sqrt{D_{BB}}\right)^2}{2},
$$

which follows by expanding the square on the right. For 200 and 150 kJ/mol this is 1.8 kJ/mol. A rule built on the geometric mean would need a coefficient fitted to that mean, and its estimate could then differ by much more than 1.8 kJ/mol.

Temperature also has a modest effect. Take A–B as a rigid diatomic gas molecule that breaks into two atoms. Each atom has the enthalpy $\tfrac52RT$ from translation and the $pV$ term. The molecule has the same $\tfrac52RT$ and a further $RT$ from rotation. The bond enthalpy thus contains

$$
2\times\tfrac52RT-\tfrac72RT=\tfrac32RT .
$$

Between 298.15 K and 1000 K this part grows by 8.8 kJ/mol. A harmonic vibration of the molecule would take up some heat as well and make the growth smaller. In the rigid model $D_{AA}$ and $D_{BB}$ shift by the same amount as $D_{AB}$, so the excess $X_{AB}$ does not change.

The answer to part (b) is that the estimate should be read as "about 390 kJ/mol, uncertain by some tens of kJ/mol". The final digit of 392 records the arithmetic and predicts nothing.

### A real case: the Si–O bond of a precursor

The inputs lie in the rough regime of the Si–O bond in silicon alkoxides such as tetraethoxysilane, a precursor for silicon dioxide films. Silicon plays the part of A and oxygen that of B. Tables of average bond energies give roughly 450 kJ/mol for Si–O, so the estimate falls short of this average by roughly 60 kJ/mol. The energy needed to break one particular Si–O bond can differ from the average.

Part of this gap may come from the rounded inputs, since an increase of about 0.2 in $\Delta\chi$ would close it. Part may come from physics that the rule leaves out. It assumes that a bond energy depends on the two bonded atoms alone, whereas the other groups bound to silicon can also affect the bond. The numbers given here do not separate these causes.

Nor does a bond energy fix the temperature at which a precursor decomposes. It gives the cost of simply pulling the bond apart. A reaction path that forms new bonds while the old one breaks can have a lower barrier.

## Variation 1: predicting one bond from five others

**Question.** Use the computed energies of H–H, F–F, Cl–Cl, H–Cl and Cl–F to predict the H–F bond energy.

**Solution.** The excesses of H–Cl and Cl–F give $\Delta\chi=1.052$ and $0.618$. Chlorine lies between hydrogen and fluorine, so the differences add to 1.670. The rule then gives

$$
D_{HF}\approx\frac{433.5+112.8}{2}+96.485\times1.670^2\approx542\ \text{kJ/mol}.
$$

The direct calculation at the same level of theory gave 528.5 kJ/mol, so the prediction is about 14 kJ/mol too high. The difference of 1.670 is close to the 1.5 of the main problem. This is a single case, and it sets no bound on the error for other bonds.

## Variation 2: a bond for which the rule fails

**Question.** The same level of theory gives 93.7 kJ/mol for Li–Li and 217.2 kJ/mol for Li–H. Which $\Delta\chi$ follows for lithium and hydrogen?

**Solution.** The excess is

$$
X_{LiH}=217.2-\frac{93.7+433.5}{2}=217.2-263.6=-46.4\ \text{kJ/mol}.
$$

The rule would require $(\Delta\chi)^2=X_{LiH}/K<0$, and no real $\Delta\chi$ satisfies this. At this level of theory the gas-phase exchange Li₂ + H₂ → 2 LiH absorbs energy, whereas the rule allows only a release or zero.

The result does not show that Li–H is nonpolar. It shows that the arithmetic mean is an unsuitable reference for this pair. The strong H–H bond pulls the mean up to 263.6 kJ/mol, far above the Li–Li energy. By the formula for the difference of the two means, the choice of reference matters more as the homonuclear energies move apart. For 200 and 150 kJ/mol the two means differ by only 1.8 kJ/mol. For 433.5 and 93.7 kJ/mol they differ by about 62 kJ/mol, which is more than the 46.4 kJ/mol by which the excess falls below zero. Before a difference is extracted from bond energies with this rule, the excess must be found to be non-negative.
